# Exponential band tail of a two-dimensional channel with white-noise disorder: test program

```python
"""
Result under test: a particle of mass m in a 2D Gaussian white-noise potential,
<V(r)V(r')> = gamma*delta(r-r'), has a deep tail exp(-epsilon/E0) with
E0 = 2*m*gamma/(N*hbar^2), where N is the integral of R^2 over the plane and
R is the Townes soliton: R'' + R'/x - R + R^3 = 0, positive and decaying.
epsilon: binding energy; kappa = sqrt(2*m*epsilon)/hbar; l: correlation length.
Model tests use hbar = m = 1. The example uses meV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson, quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize
from scipy.special import k0, k1, exp1, logsumexp

# ---------- Townes soliton by shooting ----------
X_START, X_MATCH = 1e-3, 8.0


def soliton_rhs(x, y):
    return [y[1], -y[1] / x + y[0] - y[0]**3]


def crosses_zero(x, y):
    return y[0]


def turns_up(x, y):
    return y[1]


crosses_zero.terminal = True
turns_up.terminal = True
turns_up.direction = 1


def start_values(center):
    curvature = (center - center**3) / 2
    return [center + curvature * X_START**2 / 2, curvature * X_START]


low, high = 1.5, 3.0
for _ in range(50):
    middle = (low + high) / 2
    shot = solve_ivp(soliton_rhs, (X_START, 40), start_values(middle),
                     method="DOP853", rtol=1e-12, atol=1e-14,
                     events=(crosses_zero, turns_up))
    if len(shot.t_events[0]) > 0:
        high = middle
    else:
        low = middle
R_center = (low + high) / 2
profile = solve_ivp(soliton_rhs, (X_START, X_MATCH), start_values(R_center),
                    method="DOP853", rtol=1e-12, atol=1e-14, dense_output=True)
x = np.linspace(0, 20, 8001)
inside = x <= X_MATCH
R = np.empty_like(x)
dR = np.empty_like(x)
R[inside], dR[inside] = profile.sol(np.maximum(x[inside], X_START))
tail_amplitude = profile.y[0, -1] / k0(X_MATCH)
R[~inside] = tail_amplitude * k0(x[~inside])
dR[~inside] = -tail_amplitude * k1(x[~inside])


def plane_integral(f):
    return simpson(2 * np.pi * x * f, x=x)


def townes(s):
    return np.interp(s, x, R, right=0.0)


N = plane_integral(R**2)
gradient_integral = plane_integral(dR**2)
quartic_integral = plane_integral(R**4)
assert abs(gradient_integral / N - 1) < 1e-4
assert abs(quartic_integral / N - 2) < 1e-4
width_coefficient = 2 / N
assert abs(width_coefficient - 0.171) < 5e-4

# Gaussian trial function in the same variational ratio
g = np.exp(-x**2 / 2)
gaussian_N = (2 * plane_integral((x * g)**2) * plane_integral(g**2)
              / plane_integral(g**4))
assert abs(gaussian_N - 4 * np.pi) < 1e-5 and gaussian_N > N

# ---------- free minimization of int V^2 / epsilon over radial wells ----------
h = 0.06
r = (np.arange(150) + 0.5) * h
kinetic_diagonal = np.full(r.size, 1 / h**2)
kinetic_off = -0.5 * (r[:-1] + h / 2) / (h**2 * np.sqrt(r[:-1] * r[1:]))
root_weight = np.sqrt(2 * np.pi * r * h)


def binding(V):
    energy, vector = eigh_tridiagonal(kinetic_diagonal + V, kinetic_off,
                                      select="i", select_range=(0, 0))
    return -energy[0], vector[:, 0]


def cost(w):
    # the ratio does not depend on scale; the added term only selects epsilon = 1
    eps, vector = binding(w / root_weight)
    if eps < 0.05:
        return 1e3, np.zeros_like(w)
    d_eps = -vector**2 / root_weight
    norm = w @ w
    value = norm / eps + 5 * (eps - 1)**2
    slope = 2 * w / eps - norm / eps**2 * d_eps + 10 * (eps - 1) * d_eps
    return value, slope


first_guess = -5 * np.exp(-r**2) * root_weight
best = minimize(cost, first_guess, jac=True, method="L-BFGS-B",
                options=dict(maxiter=3000, maxfun=6000, ftol=1e-14, gtol=1e-7))
best_V = best.x / root_weight
best_eps, _ = binding(best_V)
free_N = best.x @ best.x / best_eps
start_eps, _ = binding(first_guess / root_weight)
start_N = first_guess @ first_guess / start_eps
assert abs(free_N / N - 1) < 0.01      # second-order radial grid
soliton_well = -best_eps * townes(np.sqrt(2 * best_eps) * r)**2
well_deviation = np.max(np.abs(best_V - soliton_well)) / R_center**2
assert well_deviation < 0.03

# ---------- soliton with a finite correlation length, on a 2D Fourier grid ----
n_grid, box = 80, 20.0
step = box / n_grid
axis = (np.arange(n_grid) - n_grid // 2) * step
k_axis = 2 * np.pi * np.fft.fftfreq(n_grid, step)
k_squared = k_axis[:, None]**2 + k_axis[None, :]**2


def nonlocal_soliton(y):
    """y = (kappa*l)^2; returns int R^2 and int R^2 (G*R^2)."""
    smoothing = np.exp(-k_squared * y / 2)
    phi = 2.2 * np.exp(-(axis[:, None]**2 + axis[None, :]**2) / 2)
    for _ in range(150):
        well = np.fft.ifft2(smoothing * np.fft.fft2(phi**2)).real
        source = np.fft.fft2(well * phi)
        linear = np.fft.ifft2((1 + k_squared) * np.fft.fft2(phi)).real
        ratio = np.sum(phi * linear) / np.sum(well * phi**2)
        phi = ratio**1.5 * np.fft.ifft2(source / (1 + k_squared)).real
    well = np.fft.ifft2(smoothing * np.fft.fft2(phi**2)).real
    return np.sum(phi**2) * step**2, np.sum(phi**2 * well) * step**2


grid_N, grid_Q = nonlocal_soliton(0.0)
assert abs(grid_N / N - 1) < 2e-3

# ---------- random potentials: probability of a deep level ----------
n, L = 16, 7.2
a = L / n
k_line = 2 * np.pi * np.fft.fftfreq(n, a)
T_line = np.fft.ifft(0.5 * k_line[:, None]**2 * np.fft.fft(np.eye(n), axis=0),
                     axis=0).real
T_plane = np.kron(T_line, np.eye(n)) + np.kron(np.eye(n), T_line)
diagonal = np.arange(n * n)
rng = np.random.default_rng(7)


def lowest_level(V):
    H = T_plane.copy()
    H[diagonal, diagonal] += V.ravel()
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0],
                overwrite_a=True, check_finite=False)[0]


def log_probability(eps, gamma, samples):
    """ln P(lowest level < -eps); sampling is centred on displaced wells and
    each sample is reweighted exactly to the unbiased white noise."""
    sites = np.arange(n) * a
    wells = []
    for p in range(3):
        for q in range(3):
            dx = (sites - p * a / 3 + L / 2) % L - L / 2
            dy = (sites - q * a / 3 + L / 2) % L - L / 2
            distance = np.hypot(dx[:, None], dy[None, :])
            wells.append(-eps * townes(np.sqrt(2 * eps) * distance)**2)
    wells = np.array(wells)
    wells_k = np.conj(np.fft.fft2(wells))
    half_norm = a**2 / (2 * gamma) * np.sum(wells**2, axis=(1, 2))
    logs = []
    for _ in range(samples):
        j, sx, sy = rng.integers(9), rng.integers(n), rng.integers(n)
        V = np.roll(wells[j], (sx, sy), axis=(0, 1))
        V = V + np.sqrt(gamma) / a * rng.standard_normal((n, n))
        if lowest_level(V) < -eps:
            overlap = np.fft.ifft2(np.fft.fft2(V) * wells_k).real
            exponent = a**2 / gamma * overlap - half_norm[:, None, None]
            logs.append(np.log(9 * n * n) - logsumexp(exponent))
    logs = np.array(logs)
    weights = np.zeros(samples)
    weights[:logs.size] = np.exp(logs - logs.max())
    error = weights.std() / weights.mean() / np.sqrt(samples)
    return logsumexp(logs) - np.log(samples), error


gamma_mc, eps_a, eps_b = 0.1, 0.7, 1.4
lnP_a, err_a = log_probability(eps_a, gamma_mc, 500)
lnP_b, err_b = log_probability(eps_b, gamma_mc, 500)
E0_mc = width_coefficient * gamma_mc
sampled_width = (eps_b - eps_a) / (lnP_a - lnP_b)
sampled_error = np.hypot(err_a, err_b) / (lnP_a - lnP_b)
# tolerance: sampling noise, the power-law prefactor, the coarse grid and the
# changing edge shift; the last three are 1 to 3 per cent each, and the edge
# shift partly cancels the other two, so the test is good to a few per cent
assert abs(sampled_width / E0_mc - 1) < 0.08

# ---------- shift of the band edge ----------


def shift_sum(points):
    k = 2 * np.pi / L * np.arange(-points // 2, points // 2)
    k2 = k[:, None]**2 + k[None, :]**2
    return np.sum(2 / k2[k2 > 0]) / L**2


gamma_weak = 0.002
levels = []
for _ in range(200):
    V = np.sqrt(gamma_weak) / a * rng.standard_normal((n, n))
    levels.append(lowest_level(V - V.mean()))
shift_ratio = np.mean(levels) / (-gamma_weak * shift_sum(n))
assert abs(shift_ratio - 1) < 0.08     # 200 samples, about 2 per cent noise
log_growth = shift_sum(256) - shift_sum(128)
assert abs(log_growth / (np.log(4) / (2 * np.pi)) - 1) < 0.01

# ---------- worked example: ultrathin amorphous indium oxide, rough values ----
mass_ratio, thickness, sigma, l_corr = 0.2, 2.0, 100.0, 0.5
eps_state, temperature, gap = 50.0, 300.0, 3000.0
deformation, modulus = 5000.0, 150e9   # meV, Pa
half_h2m = (const.hbar**2 / (2 * mass_ratio * const.m_e)
            / const.e * 1e3 * 1e18)    # hbar^2/2m in meV nm^2
gamma = 2 * np.pi * l_corr**2 * sigma**2
E0 = gamma / (N * half_h2m)
kappa = np.sqrt(eps_state / half_h2m)
y_state = (kappa * l_corr)**2
N_50, Q_50 = nonlocal_soliton(y_state)
N_100, Q_100 = nonlocal_soliton(2 * y_state)
dy = 0.1 * y_state
Q_plus = nonlocal_soliton(y_state + dy)[1]
Q_minus = nonlocal_soliton(y_state - dy)[1]
action_slope = ((y_state + dy) * Q_plus - (y_state - dy) * Q_minus) / (4 * dy)
assert abs(action_slope / N_50 - 1) < 2e-3
assert N_100 > N_50 > N
width_50 = gamma / (N_50 * half_h2m)
width_100 = gamma / (N_100 * half_h2m)
action_50 = eps_state * half_h2m * Q_50 / (2 * gamma)

z = y_state / 2
edge_shift = gamma / (4 * np.pi * half_h2m) * np.exp(z) * exp1(z)
shift_quad = quad(lambda k: k / (2 * np.pi) * gamma
                  * np.exp(-(k * l_corr)**2 / 2)
                  / (eps_state + half_h2m * k**2), 0, 30, limit=200)[0]
assert abs(edge_shift / shift_quad - 1) < 1e-6

confinement = half_h2m * (np.pi / thickness)**2
subband_spacing = 3 * confinement
well_depth = eps_state * R_center**2


def kane_energy(parabolic):
    return gap / 2 * (np.sqrt(1 + 4 * parabolic / gap) - 1)


mass_factor = 1 + 2 * kane_energy(confinement) / gap
kane_slope = (kane_energy(confinement + 1) - kane_energy(confinement - 1)) / 2
assert abs(mass_factor * kane_slope - 1) < 1e-4
kT = const.k * temperature / const.e * 1e3
sheet_modulus = modulus * thickness * 1e-9 / const.e * 1e3 * 1e-18
gamma_thermal = deformation**2 * kT / sheet_modulus
thickness_change = thickness * (1 / np.sqrt(1 - sigma / confinement) - 1)

print("SOLITON (dimensionless)")
print(f"central value R(0)                     {R_center:.5f}")
print(f"norm N = int R^2                       {N:.4f}")
print(f"int |grad R|^2 / N                     {gradient_integral / N:.5f}")
print(f"int R^4 / N                            {quartic_integral / N:.5f}")
print(f"E0 in units of m gamma/hbar^2          {width_coefficient:.5f}")
print(f"Gaussian trial value in place of N     {gaussian_N:.4f}")
print(f"width coefficient from Gaussian trial  {2 / gaussian_N:.4f}")
print("CHECKS (hbar = m = 1)")
print(f"free minimization: starting ratio      {start_N:.3f}")
print(f"free minimization: final ratio         {free_N:.3f}")
print(f"largest well deviation / depth         {well_deviation:.4f}")
print(f"N from 2D Fourier grid                 {grid_N:.4f}")
print(f"sampling: gamma                        {gamma_mc:.2f}")
print(f"sampling: binding energies             {eps_a:.1f} {eps_b:.1f}")
print(f"sampling: ln P at the two energies     {lnP_a:.2f} {lnP_b:.2f}")
print(f"sampling: predicted E0                 {E0_mc:.5f}")
print(f"sampling: width found                  {sampled_width:.5f}")
print(f"sampling: relative standard error      {sampled_error:.3f}")
print(f"edge shift: sampled / second order     {shift_ratio:.3f}")
print(f"shift/gamma gained, cutoff energy x4   {log_growth:.4f}")
print(f"ln(4)/(2 pi)                           {np.log(4)/(2*np.pi):.4f}")
print("EXAMPLE: ultrathin amorphous indium oxide, rough inputs")
print(f"mass                                   {mass_ratio:.2f} m_e")
print(f"thickness                              {thickness:.1f} nm")
print(f"potential fluctuation sigma            {sigma:.0f} meV")
print(f"correlation length l                   {l_corr:.1f} nm")
print(f"hbar^2/(2m)                            {half_h2m:.1f} meV nm^2")
print(f"gamma                                  {gamma:.0f} meV^2 nm^2")
print(f"tail width E0, white noise             {E0:.2f} meV")
print(f"binding energy considered              {eps_state:.0f} meV")
print(f"decay length 1/kappa                   {1 / kappa:.2f} nm")
print(f"well depth, white noise                {well_depth:.0f} meV")
print(f"exponent epsilon/E0, white noise       {eps_state / E0:.2f}")
print(f"exponent with finite l                 {action_50:.2f}")
print(f"local width at 50 meV, finite l        {width_50:.2f} meV")
print(f"local width at 100 meV, finite l       {width_100:.2f} meV")
print("NEGLECTED EFFECTS")
print(f"upper energy scale hbar^2/(2 m l^2)    {half_h2m/l_corr**2:.0f} meV")
print(f"second-order edge shift at 50 meV      {edge_shift:.1f} meV")
print(f"slope change per prefactor power       {E0 / eps_state:.3f}")
print(f"hard-wall confinement, parabolic band  {confinement:.0f} meV")
print(f"subband spacing, parabolic band        {subband_spacing:.0f} meV")
print(f"well depth / subband spacing           {well_depth/subband_spacing:.3f}")
print(f"band gap used for nonparabolicity      {gap / 1000:.1f} eV")
print(f"nonparabolic mass factor               {mass_factor:.3f}")
print(f"E0 with that mass                      {E0 * mass_factor:.2f} meV")
print(f"kT at 300 K                            {kT:.1f} meV")
print(f"deformation potential                  {deformation / 1000:.1f} eV")
print(f"elastic modulus                        {modulus / 1e9:.0f} GPa")
print(f"thermal strain gamma / gamma           {gamma_thermal / gamma:.4f}")
print(f"thickness change for sigma, parabolic  {thickness_change:.2f} nm")
print("all tests passed")
```

It prints:

```
SOLITON (dimensionless)
central value R(0)                     2.20620
norm N = int R^2                       11.7009
int |grad R|^2 / N                     1.00000
int R^4 / N                            2.00000
E0 in units of m gamma/hbar^2          0.17093
Gaussian trial value in place of N     12.5664
width coefficient from Gaussian trial  0.1592
CHECKS (hbar = m = 1)
free minimization: starting ratio      16.647
free minimization: final ratio         11.679
largest well deviation / depth         0.0029
N from 2D Fourier grid                 11.7009
sampling: gamma                        0.10
sampling: binding energies             0.7 1.4
sampling: ln P at the two energies     -34.16 -74.34
sampling: predicted E0                 0.01709
sampling: width found                  0.01742
sampling: relative standard error      0.010
edge shift: sampled / second order     0.996
shift/gamma gained, cutoff energy x4   0.2206
ln(4)/(2 pi)                           0.2206
EXAMPLE: ultrathin amorphous indium oxide, rough inputs
mass                                   0.20 m_e
thickness                              2.0 nm
potential fluctuation sigma            100 meV
correlation length l                   0.5 nm
hbar^2/(2m)                            190.5 meV nm^2
gamma                                  15708 meV^2 nm^2
tail width E0, white noise             7.05 meV
binding energy considered              50 meV
decay length 1/kappa                   1.95 nm
well depth, white noise                243 meV
exponent epsilon/E0, white noise       7.10
exponent with finite l                 7.66
local width at 50 meV, finite l        6.11 meV
local width at 100 meV, finite l       5.52 meV
NEGLECTED EFFECTS
upper energy scale hbar^2/(2 m l^2)    762 meV
second-order edge shift at 50 meV      19.5 meV
slope change per prefactor power       0.141
hard-wall confinement, parabolic band  470 meV
subband spacing, parabolic band        1410 meV
well depth / subband spacing           0.173
band gap used for nonparabolicity      3.0 eV
nonparabolic mass factor               1.275
E0 with that mass                      8.99 meV
kT at 300 K                            25.9 meV
deformation potential                  5.0 eV
elastic modulus                        150 GPa
thermal strain gamma / gamma           0.0220
thickness change for sigma, parabolic  0.25 nm
all tests passed
```
